# Camel's-back double minimum of two coupled bands with equal bare mass: a program that tests the result

```python
"""
Result under test: two bands of equal bare mass m, split by D and coupled
by P*k, have a lower branch with two minima at +-k0 exactly when
D < Dc = 2 m P^2 / hbar^2.  Derived formulas for D < Dc:
  k0 = sqrt(Dc^2 - D^2)/(2P),  barrier = (Dc - D)^2/(4 Dc),
  mass at the minimum = m/(1 - D^2/Dc^2).
Symbols: k in 1/nm, energies in eV, P in eV nm, masses in units of the
free-electron mass m0.  H2 = hbar^2/m0 in eV nm^2.
The parameters are rough values in the regime of silicon near the X point
under shear strain; they are inputs of a model, not computed here.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

H2 = const.hbar**2 / const.m_e / const.e * 1e18
KB = const.k / const.e

mass = 0.9            # bare mass of both bands, m0
P = 0.15              # coupling, eV nm
lattice = 0.54        # cubic lattice constant, nm
mass_t = 0.2          # bare transverse mass, m0
mass_M = 0.25         # mass M in the transverse coupling, m0
stress = 1.6          # tensile stress along [110], GPa
c11, c12, c44 = 166.0, 64.0, 80.0   # stiffness, GPa
split_per_shear = 28.0   # eV per unit tensor shear strain
xi_u = 9.0            # uniaxial deformation potential, eV
temperature = 300.0   # K


def branches(k, D, m=mass, p=P, u=0.0, w=0.0):
    """Eigenvalues of the 2x2 matrix; u, w are k along [110], [1-10]."""
    k = np.atleast_1d(np.asarray(k, dtype=float))
    half = D / 2 - H2 * (u**2 - w**2) / (2 * mass_M)
    common = H2 * k**2 / (2 * m) + H2 * (u**2 + w**2) / (2 * mass_t)
    h = np.zeros((k.size, 2, 2), dtype=complex)
    h[:, 0, 0] = common + half
    h[:, 1, 1] = common - half
    h[:, 0, 1] = p * k
    h[:, 1, 0] = np.conj(p) * k
    return np.linalg.eigvalsh(h)


def lower(k, D, **kw):
    return branches(k, D, **kw)[0, 0]


def curvature(k, D, band=0, step=0.01, **kw):
    e = branches([k - step, k, k + step], D, **kw)[:, band]
    return (e[0] - 2 * e[1] + e[2]) / step**2


def critical_split(m, p):
    return 2 * m * abs(p)**2 / H2


Dc = critical_split(mass, P)

# threshold found from eigenvalues alone, for two parameter sets
for m, p in ((mass, P), (0.5, 0.3)):
    found = brentq(lambda D: curvature(0.0, D, m=m, p=p), 0.05, 3.0)
    assert abs(found / critical_split(m, p) - 1) < 1e-4
    if m == mass:
        Dc_numeric = found

# number of minima over a wide range, in both branches
k_scan = np.linspace(-5, 5, 1001)
for ratio in (0.05, 0.3, 0.95, 1.0, 1.05, 3.0):
    bands = branches(k_scan, ratio * Dc)
    count = []
    for b in (0, 1):
        e = bands[:, b]
        count.append(np.sum((e[1:-1] < e[:-2]) & (e[1:-1] < e[2:])))
    assert count == [2 if ratio < 1 else 1, 1]

# only the modulus of P matters
assert np.allclose(branches(k_scan, 0.2),
                   branches(k_scan, 0.2, p=P * np.exp(0.7j)), atol=1e-12)


def find_minimum(D):
    r = minimize_scalar(lambda k: lower(k, D), bounds=(1e-3, 5),
                        method="bounded", options={"xatol": 1e-10})
    return r.x, r.fun


def k_min(D):
    return np.sqrt(Dc**2 - D**2) / (2 * P)


def barrier(D):
    return (Dc - D)**2 / (4 * Dc)


def mass_min(D):
    return mass / (1 - (D / Dc)**2)


for ratio in (0.05, 0.26, 0.6, 0.95):
    D_test = ratio * Dc
    k_num, e_num = find_minimum(D_test)
    assert abs(k_num / k_min(D_test) - 1) < 1e-5
    assert abs(e_num + Dc / 4 + D_test**2 / (4 * Dc)) < 1e-10
    assert abs(lower(0, D_test) - e_num - barrier(D_test)) < 1e-10
    m_num = H2 / curvature(k_num, D_test)
    assert abs(m_num / mass_min(D_test) - 1) < 2e-3

# masses at k = 0 in both branches, below and above the threshold
for ratio in (0.3, 0.7, 1.5, 3.0):
    for band, sign in ((0, -1), (1, 1)):
        inverse = curvature(0, ratio * Dc, band, step=0.003) / H2
        assert abs(inverse * mass - (1 + sign / ratio)) < 1e-3

# slopes of the inverse mass on the two sides of the threshold
delta = 0.01
D_lo, D_hi = (1 - delta) * Dc, (1 + delta) * Dc
slope_lo = curvature(find_minimum(D_lo)[0], D_lo) * mass / H2 / delta
slope_hi = curvature(0, D_hi) * mass / H2 / delta
assert abs(slope_lo / slope_hi - 2) < 0.05   # next order is O(delta)

# quartic minimum at the threshold; next term is relative 5e-4
k_small = np.sqrt(1e-3) * Dc / (2 * P)
quartic = lower(k_small, Dc) + Dc / 2
assert abs(quartic / (P**4 * k_small**4 / Dc**3) - 1) < 1e-3

# D = 0: cusp of slope -P at k = 0, minima at m P / hbar^2
k_unstrained, e_unstrained = find_minimum(0.0)
assert abs(k_unstrained / (mass * P / H2) - 1) < 1e-5
assert abs((lower(1e-5, 0) - lower(0, 0)) / 1e-5 + P) < 1e-5

# strain produced by uniaxial stress along [110]
stiff = np.diag([c11 - c12] * 3 + [c44] * 3)
stiff[:3, :3] += c12
axis = np.array([1, 1, 0]) / np.sqrt(2)
sig = stress * np.outer(axis, axis)
voigt = [sig[0, 0], sig[1, 1], sig[2, 2], sig[1, 2], sig[0, 2], sig[0, 1]]
strain = np.linalg.solve(stiff, voigt)
shear = strain[5] / 2
assert abs(shear - stress / (4 * c44)) < 1e-12
normal_shift = xi_u * (strain[2] - strain[0])
D = split_per_shear * shear
stress_merge = stress * Dc / D
assert 0 < D < Dc
k0, e0 = find_minimum(D)
lowering = e_unstrained - e0
assert abs(lowering - D**2 / (4 * Dc)) < 1e-9

# thermal inverse mass along the line, from slopes and from curvature
kT = KB * temperature
k_line = np.linspace(-7, 7, 7001)
e_line = branches(k_line, D)[:, 0]
weight = np.exp(-(e_line - e0) / kT)
weight /= weight.sum()
inv_slope = np.sum(weight * np.gradient(e_line, k_line)**2) / kT / H2
s_line = np.sqrt(D**2 / 4 + P**2 * k_line**2)
curv_line = H2 / mass - P**2 * D**2 / (4 * s_line**3)
inv_curv = np.sum(weight * curv_line) / H2
assert abs(inv_slope / inv_curv - 1) < 1e-3
mass_thermal = 1 / inv_slope

# transverse masses at the minimum
inv_t = []
for name, sign in (("u", 1), ("w", -1)):
    q = 0.01
    num = 2 * (lower(k0, D, **{name: q}) - e0) / q**2 / H2
    formula = 1 / mass_t + sign * (D / Dc) / mass_M
    assert abs(num / formula - 1) < 1e-3
    inv_t.append(num)
mass_110, mass_1m10 = 1 / inv_t[0], 1 / inv_t[1]

# effective density of states of the valley pair, full 3D lower branch
q_t = np.linspace(0, 4.4, 111)
q_z = np.linspace(0, 7, 281)
U, W, Z = np.meshgrid(q_t, q_t, q_z, indexing="ij", sparse=True)
half3 = D / 2 - H2 * (U**2 - W**2) / (2 * mass_M)
root3 = np.sqrt(half3**2 + P**2 * Z**2)
E3 = H2 * Z**2 / (2 * mass) + H2 * (U**2 + W**2) / (2 * mass_t) - root3
assert abs(E3[20, 10, 60] - lower(q_z[60], D, u=q_t[20], w=q_t[10])) < 1e-12
assert E3.min() > e0 - 1e-12
end_t = np.ones(q_t.size)
end_t[[0, -1]] = 0.5
end_z = np.ones(q_z.size)
end_z[[0, -1]] = 0.5
cell = 8 * q_t[1]**2 * q_z[1]
quad = cell * end_t[:, None, None] * end_t[None, :, None] * end_z


def dos_full(T):
    f = quad * np.exp(-(E3 - e0) / (KB * T))
    return 2 * f.sum() / (2 * np.pi)**3 * 1e21, f


def dos_parabolic(T):
    product = mass_min(D) * mass_110 * mass_1m10
    factor = (KB * T / (2 * np.pi * H2))**1.5
    return 4 * np.sqrt(product) * factor * 1e21


assert abs(dos_full(10.0)[0] / dos_parabolic(10.0) - 1) < 0.02
Nc, f3 = dos_full(temperature)
Nc_parabolic = dos_parabolic(temperature)
v3 = H2 * Z / mass - P**2 * Z / root3
mass_thermal_3d = kT * H2 * f3.sum() / np.sum(f3 * v3**2)


# field-driven passage through k = 0 on the valley axis (u = w = 0), between
# end points far from k = 0; 1 MV/cm = 0.1 V/nm
def jump_formula(field_MV_cm):
    return np.exp(-np.pi * D**2 / (4 * P * 0.1 * field_MV_cm))


def jump_propagated(field_MV_cm, k_end=15.0, dk=0.001):
    force = 0.1 * field_MV_cm
    z = D / 2
    start = np.array([[z, -P * k_end], [-P * k_end, -z]])
    a, b = (complex(x) for x in np.linalg.eigh(start)[1][:, 0])
    for k in np.arange(-k_end + dk / 2, k_end, dk):
        x = P * float(k)
        w = (x * x + z * z)**0.5
        phase = w * dk / force
        c, s = np.cos(phase), -1j * np.sin(phase) / w
        a, b = c * a + s * (z * a + x * b), c * b + s * (x * a - z * b)
    final = np.array([[z, P * k_end], [P * k_end, -z]])
    upper = np.linalg.eigh(final)[1][:, 1]
    return abs(upper[0] * a + upper[1] * b)**2


jumps = {}
for field in (0.5, 1.0):
    jumps[field] = jump_propagated(field)
    assert abs(jumps[field] / jump_formula(field) - 1) < 0.01

zone = 2 * np.pi / lattice
print("INPUTS (rough, silicon-like regime)")
print(f"bare mass m = {mass:.2f} m0; coupling P = {P:.2f} eV nm")
print(f"lattice constant = {lattice:.2f} nm")
print(f"transverse mass = {mass_t:.2f} m0; M = {mass_M:.2f} m0")
print(f"stiffness c11, c12, c44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"splitting per shear strain = {split_per_shear:.0f} eV")
print(f"uniaxial deformation potential = {xi_u:.0f} eV")
print(f"stress along [110] = {stress:.2f} GPa; T = {temperature:.0f} K")
print(f"hbar^2/m0 = {H2:.5f} eV nm^2")
print("THRESHOLD")
print(f"Dc from formula = {Dc:.4f} eV")
print(f"Dc from eigenvalue curvature = {Dc_numeric:.4f} eV")
print(f"stress at which minima merge = {stress_merge:.2f} GPa")
print("EXAMPLE")
print(f"tensor shear strain = {100 * shear:.3f} percent")
print(f"splitting D = {D:.4f} eV; D/Dc = {D / Dc:.4f}")
print(f"k0 at D = 0: {k_unstrained:.4f} 1/nm")
print(f"k0 at D = 0 over 2pi/a = {k_unstrained / zone:.4f}")
print(f"k0 = {k0:.4f} 1/nm; k0/(2pi/a) = {k0 / zone:.4f}")
print(f"energy at k = 0: {1000 * lower(0, D):.2f} meV")
print(f"energy at minimum: {1000 * e0:.2f} meV")
print(f"barrier = {1000 * (lower(0, D) - e0):.2f} meV")
print(f"lowering of minimum by D = {1000 * lowering:.2f} meV")
print(f"mass at minimum = {H2 / curvature(k0, D):.4f} m0")
m_top = H2 / curvature(0, D, step=0.002)
m_up = H2 / curvature(0, D, 1, step=0.002)
print(f"mass at k = 0, lower branch = {m_top:.4f} m0")
print(f"mass at k = 0, upper branch = {m_up:.4f} m0")
print("SERIES: D/Dc, k0 (1/nm), barrier (meV), mass (m0)")
for ratio in (0.25, 0.50, 0.75, 0.95):
    kr, er = find_minimum(ratio * Dc)
    br = 1000 * (lower(0, ratio * Dc) - er)
    mr = H2 / curvature(kr, ratio * Dc)
    print(f"  {ratio:.2f}  {kr:.4f}  {br:.3f}  {mr:.3f}")
print("NEGLECTED EFFECTS")
print(f"kT = {1000 * kT:.2f} meV; barrier/kT = {barrier(D) / kT:.2f}")
print(f"thermal mass, one dimension = {mass_thermal:.4f} m0")
print(f"thermal mass, full 3D branch = {mass_thermal_3d:.4f} m0")
print(f"mass along [110] = {mass_110:.4f} m0")
print(f"mass along [1-10] = {mass_1m10:.4f} m0")
print(f"density of states, full = {Nc:.3e} cm^-3")
print(f"density of states, parabolic = {Nc_parabolic:.3e} cm^-3")
print(f"on-axis jump formula at 0.1 MV/cm = {jump_formula(0.1):.2e}")
for field, value in jumps.items():
    print(f"jump at {field:.1f} MV/cm, propagated = {value:.4f}")
    print(f"jump at {field:.1f} MV/cm, formula = {jump_formula(field):.4f}")
print(f"normal-strain valley shift = {1000 * normal_shift:.1f} meV")
print("all good")
```

Output:

```
INPUTS (rough, silicon-like regime)
bare mass m = 0.90 m0; coupling P = 0.15 eV nm
lattice constant = 0.54 nm
transverse mass = 0.20 m0; M = 0.25 m0
stiffness c11, c12, c44 = 166, 64, 80 GPa
splitting per shear strain = 28 eV
uniaxial deformation potential = 9 eV
stress along [110] = 1.60 GPa; T = 300 K
hbar^2/m0 = 0.07620 eV nm^2
THRESHOLD
Dc from formula = 0.5315 eV
Dc from eigenvalue curvature = 0.5315 eV
stress at which minima merge = 6.07 GPa
EXAMPLE
tensor shear strain = 0.500 percent
splitting D = 0.1400 eV; D/Dc = 0.2634
k0 at D = 0: 1.7717 1/nm
k0 at D = 0 over 2pi/a = 0.1523
k0 = 1.7091 1/nm; k0/(2pi/a) = 0.1469
energy at k = 0: -70.00 meV
energy at minimum: -142.09 meV
barrier = 72.09 meV
lowering of minimum by D = 9.22 meV
mass at minimum = 0.9671 m0
mass at k = 0, lower branch = -0.3218 m0
mass at k = 0, upper branch = 0.1876 m0
SERIES: D/Dc, k0 (1/nm), barrier (meV), mass (m0)
  0.25  1.7154  74.742  0.960
  0.50  1.5343  33.219  1.200
  0.75  1.1718  8.305  2.057
  0.95  0.5532  0.332  9.230
NEGLECTED EFFECTS
kT = 25.85 meV; barrier/kT = 2.79
thermal mass, one dimension = 1.1176 m0
thermal mass, full 3D branch = 1.1744 m0
mass along [110] = 0.1652 m0
mass along [1-10] = 0.2534 m0
density of states, full = 1.100e+19 cm^-3
density of states, parabolic = 1.010e+19 cm^-3
on-axis jump formula at 0.1 MV/cm = 3.49e-05
jump at 0.5 MV/cm, propagated = 0.1284
jump at 0.5 MV/cm, formula = 0.1284
jump at 1.0 MV/cm, propagated = 0.3584
jump at 1.0 MV/cm, formula = 0.3583
normal-strain valley shift = -70.6 meV
all good
```
